# Second derivatives of an MCSCF energy, built up to the polarisability of H₂

**Conventions.** All wave functions and parameters are real. $\mathcal E(x,\lambda)$ is the energy expectation value at perturbation strength $x$ and wave-function parameters $\lambda_i$. At $x=0$ the optimised state is $|0\rangle$, with $\lambda=0$ and energy $E_0$. Redundant parameters, which leave the state unchanged or repeat a change made by others, are removed. The electron has charge $-e$.

## Problem 1. How do optimised parameters follow a perturbation?

Let $\lambda(x)$ make $\mathcal E$ stationary at every $x$, and let $E(x)=\mathcal E(x,\lambda(x))$. Define, at the reference point,

$$G_{ij}=\frac{\partial^2\mathcal E}{\partial\lambda_i\partial\lambda_j},\qquad g^x_i=\frac{\partial^2\mathcal E}{\partial x\,\partial\lambda_i},\qquad E^{(xy)}=\frac{\partial^2\mathcal E}{\partial x\,\partial y}.$$

Find $\lambda^x=d\lambda/dx$ and $d^2E/dx\,dy$ for nonsingular $G$.

**Solution.** Stationarity, $\partial\mathcal E/\partial\lambda_i=0$, holds along the whole path. Its total derivative therefore vanishes:

$$g^x+G\lambda^x=0\quad\Rightarrow\quad \lambda^x=-G^{-1}g^x .$$

Stationarity also removes the parameter term from the first derivative, so $dE/dx=\partial\mathcal E/\partial x$. A second total derivative gives

$$\frac{d^2E}{dx\,dy}=E^{(xy)}+(g^x)^{T}\lambda^y=E^{(xy)}-(g^x)^{T}G^{-1}g^y .$$

*Check.* Take $\mathcal E=-b\cos\lambda+xd\sin\lambda$ with $b>0$. Here $G=b$, $g^x=d$ and $E^{(xx)}=0$, so the second derivative is $-d^2/b$. The minimised energy $-\sqrt{b^2+x^2d^2}$ has the same curvature at $x=0$.

## Problem 2. What if the orbitals move with the atoms?

When atoms are displaced, atom-centred basis functions move too, and orbitals with fixed coefficients lose their orthonormality. Let their overlap matrix be $S(x)$, with $S(0)=1$. Find the derivative Hamiltonian that belongs in $g^x$.

**Solution.** Restore orthonormality with $T=S^{-1/2}$. This choice is the symmetric connection. The one-electron matrix becomes $\tilde h=ThT$. Since $T=1-\tfrac12xS^x+\dots$, its first derivative is

$$h^{(x)}=h^x-\tfrac12\left(S^xh+hS^x\right).$$

Each of the four indices of a two-electron integral is transformed in the same way:

$$(pq|rs)^{(x)}=(pq|rs)^x-\tfrac12\sum_o\big[S^x_{po}(oq|rs)+S^x_{qo}(po|rs)+S^x_{ro}(pq|os)+S^x_{so}(pq|ro)\big].$$

These integrals, together with the derivative of the nuclear repulsion, define $H^{(x)}$. Then $g^x$ is the $\lambda$-gradient of the expectation value of $H^{(x)}$, and $E^{(xy)}=\langle0|H^{(xy)}|0\rangle$, where $H^{(xy)}$ is the second derivative of the transformed Hamiltonian.

*Check with one electron in two orbitals.* Let

$$h=\begin{pmatrix}0&\beta x\\ \beta x&\delta\end{pmatrix},\qquad S=\begin{pmatrix}1&\sigma x\\ \sigma x&1\end{pmatrix},\qquad \delta>0 .$$

The connection gives $h^{(x)}_{12}=\beta-\tfrac12\sigma\delta$. For the state $\cos\lambda\,\phi_1+\sin\lambda\,\phi_2$ this means $g^x=2\beta-\sigma\delta$ and $G=2\delta$. Expanding $T$ to second order gives $E^{(xx)}=\tfrac12\sigma^2\delta-2\sigma\beta$. Hence

$$\frac{d^2E}{dx^2}=\tfrac12\sigma^2\delta-2\sigma\beta-\frac{(2\beta-\sigma\delta)^2}{2\delta}=-\frac{2\beta^2}{\delta}.$$

The secular equation $-E(\delta-E)=(\beta-\sigma E)^2x^2$ has the lower root $E=-\beta^2x^2/\delta+\dots$, which agrees. The overlap terms cancel between the fixed-parameter and relaxation parts, so both parts must use the same connection.

## Problem 3. Which blocks does an MCSCF calculation contain?

Parametrise the state by configuration coefficients $S_n$ and orbital rotations $\kappa_i$:

$$|\lambda\rangle=e^{\hat\kappa}\,\frac{|0\rangle+\sum_nS_n|n\rangle}{\sqrt{1+\sum_nS_n^2}},\qquad \hat\kappa=\sum_i\kappa_i\hat\kappa_i,\qquad \hat\kappa_i=E_{pq}-E_{qp}.$$

The states $|n\rangle$ are orthonormal and orthogonal to $|0\rangle$. The operator $E_{pq}$ moves an electron from orbital $q$ to orbital $p$, summed over spin, and $i$ labels the pair $pq$. Find $G$ and $g^x$.

**Solution.** Insert the expansion

$$e^{-\hat\kappa}He^{\hat\kappa}=H+[H,\hat\kappa]+\tfrac12[[H,\hat\kappa],\hat\kappa]+\dots$$

The normalisation has no term linear in $S_n$. Second derivatives at the reference point are therefore

$$\begin{aligned}
G_{nm}&=2\langle n|H-E_0|m\rangle,\\
G_{ni}&=2\langle n|[H,\hat\kappa_i]|0\rangle,\\
G_{ij}&=\tfrac12\langle0|[[H,\hat\kappa_i],\hat\kappa_j]+[[H,\hat\kappa_j],\hat\kappa_i]|0\rangle .
\end{aligned}$$

Replacing $H$ by $H^{(x)}$ in the first-order terms gives

$$g^x_n=2\langle n|H^{(x)}|0\rangle,\qquad g^x_i=\langle0|[H^{(x)},\hat\kappa_i]|0\rangle .$$

With c for configurations and o for orbitals, Problem 1 becomes the coupled-perturbed MCSCF equations:

$$\begin{pmatrix}G_{cc}&G_{co}\\G_{oc}&G_{oo}\end{pmatrix}\begin{pmatrix}S^x\\ \kappa^x\end{pmatrix}=-\begin{pmatrix}g^x_c\\ g^x_o\end{pmatrix}.$$

## Problem 4. What happens if some parameters are frozen?

Let the reference be a minimum with positive definite $G$. Find the sign of the relaxation term, and the effect on the polarisability of keeping a subset $P$ of the parameters and freezing the rest, $Q$. The basis does not depend on the electric field.

**Solution.** For any real combination $v=\sum_xc_xg^x$, the relaxation matrix gives $-v^TG^{-1}v\le0$. It is negative semidefinite.

In a uniform field $F$ the Hamiltonian is linear in $F$ and the basis is fixed. Hence $E^{(FF)}=0$, and the polarisability is

$$\alpha=-\frac{d^2E}{dF^2}=g^TG^{-1}g,\qquad g\equiv g^F .$$

Completing the square turns this into a maximum over trial responses $v$:

$$\alpha=\max_v\left(2g^Tv-v^TGv\right).$$

Freezing $Q$ restricts $v$, so the maximum cannot rise. The missing amount is

$$\alpha-g_P^TG_{PP}^{-1}g_P=r^T\left(G_{QQ}-G_{QP}G_{PP}^{-1}G_{PQ}\right)^{-1}r,\qquad r=g_Q-G_{QP}G_{PP}^{-1}g_P .$$

The bracket is positive definite because $G$ is. A restricted response thus underestimates the polarisability belonging to the full $G$, unless $r=0$.

## Problem 5. What is the CAS(2,2) ground state of a model H₂?

Place atoms A and B at $z=\mp R/2$. Each carries one s and one $p_z$ orbital, and all four orbitals are orthonormal. The model is:

- The s level is the energy zero, and the p level lies at $\Delta$.
- The matrix element between $s_A$ and $s_B$ is $-t$, with $t>0$. There is no other hopping.
- Two electrons repel with $U$ on the same atom and with $V<U$ on different atoms.

The active orbitals are $g=(s_A+s_B)/\sqrt2$ and $u=(s_B-s_A)/\sqrt2$. Find the singlet ground state.

**Solution.** Let $\sigma=-1$ on A and $+1$ on B. The repulsion is then $M+K\sigma_1\sigma_2$, with

$$M=\tfrac12(U+V),\qquad K=\tfrac12(U-V)>0 .$$

Since $\sigma$ exchanges $g$ and $u$, the configurations $gg$ and $uu$ form the matrix

$$M+\begin{pmatrix}-2t&K\\K&2t\end{pmatrix}.$$

Its lower eigenvector and eigenvalue are

$$|0\rangle=\cos\theta\,|gg\rangle-\sin\theta\,|uu\rangle,\qquad E_0=M-D,\qquad D=\sqrt{4t^2+K^2},$$

with $\cos2\theta=2t/D$ and $\sin2\theta=K/D$. The third active singlet, $\Phi=(gu+ug)/\sqrt2$, has energy $M+K$ and lies above $E_0$.

The Hamiltonian conserves the number of electrons in p orbitals. Therefore $H|0\rangle=E_0|0\rangle$ holds in the full four-orbital space, and the orbital gradient vanishes: these orbitals are already optimised.

## Problem 6. What are the Hessian and the field gradient?

The p combinations are $w_u=(p_A+p_B)/\sqrt2$ and $w_g=(p_B-p_A)/\sqrt2$. The coordinate $z$ is $\mp R/2$ on the orbitals of A and B, and $\langle s|z|p\rangle=\mu$ on each atom. Other elements of $z$ are zero. Set up the response to a field along the bond.

**Solution.** The perturbation is $eF(z_1+z_2)$. The nuclear term is zero because the nuclei lie symmetrically about the origin. The perturbation is odd under inversion through the bond midpoint, which exchanges $s_A$ with $s_B$ and $p_A$ with $-p_B$, while $|0\rangle$ is even. Three odd parameters respond:

- $S$, which admixes $\Phi$;
- $\kappa_1$, which rotates $g$ towards $w_u$;
- $\kappa_2$, which rotates $u$ towards $w_g$.

The rotation between $g$ and $u$ is redundant, since all active singlets are included.

Let $\chi_1=(gw_u+w_ug)/\sqrt2$ and $\chi_2=(uw_g+w_gu)/\sqrt2$. Then

$$\hat\kappa_1|0\rangle=\sqrt2\cos\theta\,\chi_1,\qquad \hat\kappa_2|0\rangle=-\sqrt2\sin\theta\,\chi_2 .$$

Because $H|0\rangle=E_0|0\rangle$, the double commutators reduce to $G_{ij}=2\langle\hat\kappa_i0|H-E_0|\hat\kappa_j0\rangle$. In the basis $\chi_1,\chi_2$,

$$H-E_0=\begin{pmatrix}a-t&K\\K&a+t\end{pmatrix},\qquad a=\Delta+D .$$

This gives

$$G_{SS}=2(D+K),\qquad G_{oo}=4\begin{pmatrix}(a-t)\cos^2\theta&-K\sin\theta\cos\theta\\-K\sin\theta\cos\theta&(a+t)\sin^2\theta\end{pmatrix}.$$

The elements $G_{S1}$ and $G_{S2}$ vanish, because $\Phi$ has no p electron and $\chi_1,\chi_2$ have one. The two orbital rotations remain coupled through $K$.

For the gradient, use $zg=\tfrac R2u+\mu w_u$ and $zu=\tfrac R2g+\mu w_g$:

$$g_S=\sqrt2\,eR(\cos\theta-\sin\theta),\qquad g_1=4e\mu\cos^2\theta,\qquad g_2=4e\mu\sin^2\theta .$$

For $\Delta>0$, $t>0$ and $K>0$ this $G$ is positive definite: $a>t$, $a^2>t^2+K^2$, and neither $\sin\theta$ nor $\cos\theta$ is zero.

## Problem 7. How does the parallel polarisability depend on bond length?

Evaluate $\alpha=g^TG^{-1}g$ for

$$t(R)=t_0e^{-(R-R_0)/\ell},\qquad V(R)=\frac{e^2}{4\pi\varepsilon_0\sqrt{R^2+\rho^2}},\qquad \rho=\frac{e^2}{4\pi\varepsilon_0U}.$$

The assumed parameters are $t_0=$ 8 eV, $R_0=$ 0.75 Å, $\ell=$ 0.6 Å, $U=$ 13 eV, $\Delta=$ 10 eV and $\mu=$ 0.4 Å. All numbers below are results of this model.

**Solution.** Inverting the two blocks and inserting $\cos2\theta$ and $\sin2\theta$ gives

$$\alpha=\underbrace{e^2R^2\frac{D-K}{D(D+K)}}_{\text{configurations}}+\underbrace{4e^2\mu^2\,\frac{a+(2t^2+K^2)/D}{a^2-t^2-K^2}}_{\text{orbitals}} .$$

With frozen orbitals, the first term remains. If $\kappa_1$ is released but $\kappa_2$ stays frozen, the orbital term is replaced by

$$\frac{g_1^2}{G_{11}}=\frac{4e^2\mu^2\cos^2\theta}{a-t}.$$

The table lists polarisability volumes $\alpha/4\pi\varepsilon_0$ in Å³.

| $R$ (Å) | $t$ (eV) | $K$ (eV) | $S$ alone | $S,\kappa_1$ | $S,\kappa_1,\kappa_2$ |
|---|---|---|---|---|---|
| 0.75 | 8 | 1.12 | 0.439 | 0.949 | 0.952 |
| 1 | 5.27 | 1.68 | 0.983 | 1.58 | 1.59 |
| 1.5 | 2.29 | 2.64 | 2.05 | 2.71 | 2.82 |
| 2.25 | 0.657 | 3.63 | 0.581 | 1.05 | 1.48 |
| 3.5 | 0.0818 | 4.54 | 0.0126 | 0.343 | 0.934 |

Each released parameter raises the value, as Problem 4 requires. The full curve has a maximum at $R=$ 1.55 Å, where $\alpha/4\pi\varepsilon_0=$ 2.83 Å³.

**Check by a finite field.** The vector $(z_1+z_2)|0\rangle$ lies in the span of $\Phi,\chi_1,\chi_2$, and $H$ maps this span into itself. The CAS(2,2) response therefore equals the full-CI response in the four orbitals. At $R=$ 1.5 Å, diagonalising the two-electron Hamiltonian at fields of zero and $\pm$0.01 V/Å and taking the second difference of the lowest energy gives 2.821 Å³. The formula gives 2.821 Å³.

**Long bonds.** As $R$ grows, $D-K=4t^2/(D+K)$ falls exponentially, faster than $R^2$ rises, so the configuration term vanishes. The orbital term tends to $4e^2\mu^2/\Delta$, which is $2e^2\mu^2/\Delta$ for each separated atom. With $\kappa_2$ frozen, $\cos^2\theta\to\tfrac12$ and $K\to U/2$ give

$$\frac{\alpha_{S,\kappa_1}}{\alpha}\to\frac{\Delta}{2\Delta+U},$$

which is 0.303 here. At dissociation $g$ and $u$ are equally occupied, so the response of both is needed to recover two polarisable atoms.